# Azbel-Kaner Cyclotron Resonance from Repeated Skin-Layer Passages: a program that tests the result

```python
"""Azbel-Kaner cyclotron resonance for one cyclotron mass.

Result under test: if every return to the skin layer repeats the response of
the present passage, Z = Z1*(1-exp(-w))**(1/3), with
w = 2*pi*(1-i*omega*tau)/(omega_c*tau), time factor exp(-i*omega*t).
An exact bulk orbit sum gives Z = Z1*tanh(w/2)**(1/3) in the same limit.
x = omega/omega_c; wt = omega*tau; QR = wave number times orbit radius;
C = conductivity divided by its extreme anomalous value without returns;
Z1 = impedance for C = 1; Z = R - i*X.  B and E are parallel, in the surface.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import jv

pi = np.pi


def w_of(x, wt):
    return 2*pi*x*(1/wt - 1j)


def equal_ratio(x, wt):
    return (1 - np.exp(-w_of(x, wt)))**(1/3)


def bulk_ratio(x, wt):
    return np.tanh(w_of(x, wt)/2)**(1/3)


def chord_average(s):
    """j1(s)/s, with its series at small s."""
    safe = np.where(s < 0.02, 1.0, s)
    return np.where(s < 0.02, 1/3 - s**2/30,
                    (np.sin(safe) - safe*np.cos(safe))/safe**3)


def gauss(a, b, count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    return (a + b)/2 + (b - a)/2*nodes, (b - a)/2*weights


def complex_quad(f):
    re = quad(lambda q: f(q).real, 0, np.inf, limit=400)[0]
    im = quad(lambda q: f(q).imag, 0, np.inf, limit=400)[0]
    return re + 1j*im


# Sphere average along explicit circular trajectories against j1(s)/s.
beta, beta_wt = gauss(0, pi, 60)
phase = 2*pi*np.arange(96)/96
for qr, turn in [(3.0, 0.8), (7.0, 2.5), (5.0, 5.1)]:
    shift = np.sin(phase)[None, :] - np.sin(phase - turn)[None, :]
    wave = np.exp(1j*qr*np.sin(beta)[:, None]*shift).mean(axis=1)
    direct = 0.5*np.sum(beta_wt*np.sin(beta)*np.cos(beta)**2*wave)
    chord = np.array(2*qr*abs(np.sin(turn/2)))
    assert abs(direct - chord_average(chord)) < 1e-9

# One folded cyclotron period; theta = omega_c*t/2.
theta, theta_wt = gauss(0, pi, 1500)


def period_halves(qr, w):
    """Parts of the one-period integral, before the sum over periods."""
    f = 8/pi*qr*theta_wt*np.exp(-w*theta/pi)
    f = f*chord_average(2*qr*np.sin(theta))
    return f[theta < pi/2].sum(), f[theta >= pi/2].sum()


def harmonic_C(qr, w):
    """Conductivity ratio from the sum over cyclotron harmonics."""
    b, bw = gauss(0, pi/2, 200)
    m = np.arange(-70, 71)
    terms = jv(m[None, :], qr*np.sin(b)[:, None])**2/(w/(2*pi) + 1j*m)
    return 4/pi*qr*np.sum(bw*np.cos(b)**2*np.sin(b)*terms.sum(axis=1))


for x in (0.7, 1.0, 2.3):
    w = w_of(x, 20.0)
    folded = sum(period_halves(20.0, w))/(1 - np.exp(-w))
    assert abs(folded - harmonic_C(20.0, w)) < 1e-7*max(1, abs(folded))

# Poles at omega = n*omega_c - i/tau, seen in the harmonic sum.
for n in (1, 2, 3):
    near = harmonic_C(20.0, -2j*pi*n + 2*pi*1e-5)
    far = harmonic_C(20.0, -2j*pi*n + 2*pi*2e-5)
    assert abs(near/far - 2) < 1e-2

# Weight of present and returning passages when the layer is thin.
for x in (1.0, 1.3, 2.0):
    w = w_of(x, 20.0)
    first, last = period_halves(300.0, w)
    assert abs(first - 1) < 0.02
    assert abs(last - np.exp(-w)) < 0.02
    c_num = (first + last)/(1 - np.exp(-w))
    c_limit = 1/np.tanh(w/2) - 2*w/(pi**2*300.0)
    assert abs(c_num - c_limit) < 2e-3

# Half-space impedance formula: local conductor, then anomalous cube root.
local = -2j/pi*complex_quad(lambda q: 1/(q*q - 1j))
assert abs(local - (1 - 1j)/np.sqrt(2)) < 1e-7
unit_integral = complex_quad(lambda q: q/(q**3 - 1j))
assert abs(-2j/pi*unit_integral
           - 4/(3*np.sqrt(3))*np.exp(-1j*pi/3)) < 1e-7
for x in (0.8, 1.0, 1.1, 2.5):
    passages = np.exp(-w_of(x, 20.0)*np.arange(400)).sum()
    value = complex_quad(lambda q: q/(q**3 - 1j*passages))
    assert abs(value/unit_integral - equal_ratio(x, 20.0)) < 1e-6

# Bulk impedance at finite orbit radius, with no surface collisions.
log_low, low_wt = gauss(np.log(1e-4), np.log(400.0), 1000)
log_high, high_wt = gauss(np.log(400.0), np.log(1e10), 400)
qr_low, qr_high = np.exp(log_low), np.exp(log_high)
kernel = chord_average(2*qr_low[:, None]*np.sin(theta)[None, :])
qr_all = np.concatenate((qr_low, qr_high))
log_wt = np.concatenate((low_wt, high_wt))


def finite_ratio(x, wt, depth_over_radius):
    """Z/Z1; the radius in the last argument is that at x = 1."""
    w = w_of(x, wt)
    f = theta_wt*np.exp(-w*theta/pi)
    parts = kernel @ np.column_stack((f.real, f.imag))
    c_low = 8/pi*qr_low*(parts[:, 0] + 1j*parts[:, 1])/(1 - np.exp(-w))
    c_high = 1/np.tanh(w/2) - 2*w/(pi**2*qr_high)
    c_all = np.concatenate((c_low, c_high))
    u = qr_all*depth_over_radius/x
    return np.sum(log_wt*u*u/(u**3 - 1j*c_all))/unit_integral


for x in (1.0, 1.3, 2.0):
    assert abs(finite_ratio(x, 20.0, 1e-4) - bulk_ratio(x, 20.0)) < 5e-3
sharp = abs(equal_ratio(1.0, 1e3)/finite_ratio(1.0, 1e3, 1e-4))
assert abs(sharp - 2**(1/3)) < 0.015


def resistance(ratio):
    return (np.exp(-1j*pi/3)*ratio).real


def reactance(ratio):
    return -(np.exp(-1j*pi/3)*ratio).imag


def minimum(f, n, points=2001):
    grid = np.linspace(n - 0.45, n + 0.45, points)
    i = int(np.argmin([f(x) for x in grid]))
    i = min(max(i, 1), points - 2)
    return minimize_scalar(f, bounds=(grid[i-1], grid[i+1]),
                           method="bounded", options={"xatol": 1e-12}).x


# Laws for the minima, in the regime of long relaxation time.
for n in (1, 3):
    s = minimum(lambda x: abs(equal_ratio(x, 100.0)), n) - n
    assert abs(s/(-n/100.0**2) - 1) < 0.15  # next term is of order pi*n/wt
    s = minimum(lambda x: reactance(equal_ratio(x, 1e4)), n) - n
    assert abs(s/(-n/1e4) - 1) < 0.02
    s = minimum(lambda x: reactance(bulk_ratio(x, 1e4)), n) - n
    assert abs(s/(-n/1e4) - 1) < 0.02
    s = minimum(lambda x: resistance(equal_ratio(x, 1e4)), n) - n
    assert abs(s/np.sqrt(n/(2*pi*1e4)) - 1) < 0.05
    x = minimum(lambda x: resistance(bulk_ratio(x, 1e4)), n)
    t = np.tan(pi*(x - n))
    assert abs(4*t*t - 2 + 3*t/(pi*x)) < 0.02

# Worked example: rough round inputs in the regime of very pure aluminium.
fermi_eV, photon_eV, width_eV, temperature = 12.0, 1e-4, 5e-6, 4.0
hartree = sc.physical_constants["Hartree energy in eV"][0]
bohr = sc.physical_constants["Bohr radius"][0]
k_f = np.sqrt(2*fermi_eV/hartree)
omega_au = photon_eV/hartree
mu0_au = 4*pi*sc.fine_structure**2
depth_au = (omega_au*mu0_au*k_f**2/(4*pi))**(-1/3)
depth = depth_au*bohr
z1_size = 4/(3*np.sqrt(3))*omega_au*mu0_au*depth_au*sc.hbar/sc.e**2
omega = photon_eV*sc.e/sc.hbar
tau = sc.hbar/(width_eV*sc.e)
wt = omega*tau
speed = np.sqrt(2*fermi_eV*sc.e/sc.m_e)
density = (sc.m_e*speed/sc.hbar)**3/(3*pi**2)
sigma_q = 3*pi*density*sc.e**2/(4*sc.m_e*speed)
depth_si = (omega*sc.mu_0*sigma_q)**(-1/3)
assert abs(depth/depth_si - 1) < 1e-6
assert abs(z1_size/(4/(3*np.sqrt(3))*omega*sc.mu_0*depth_si) - 1) < 1e-6
radius = speed/omega
b_one = sc.m_e*omega/sc.e
eps = depth/radius


def spread_ratio(n, spread):
    edges = np.linspace(-spread, spread, 4001)
    eta = (edges[1:] + edges[:-1])/2
    mean_c = np.mean(1/(1 - np.exp(-w_of(n*(1 + eta), wt))))
    return abs(mean_c**(-1/3))


assert spread_ratio(1, 0.05) > abs(equal_ratio(1, wt))

print(f"Fermi energy, rough input: {fermi_eV:.1f} eV")
print(f"photon energy, input: {photon_eV:.6f} eV")
print(f"hbar/tau, input: {width_eV:.6f} eV")
print("mass, input: 1 electron mass")
print(f"temperature, input: {temperature:.1f} K")
print(f"omega tau: {wt:.2f} (no unit)")
print(f"free path: {speed*tau*1e9:.0f} nm")
print(f"skin depth delta: {depth*1e9:.2f} nm = {depth*1e10:.1f} angstrom")
print(f"orbit radius at n=1: {radius*1e9:.0f} nm")
print(f"delta/radius at n=1: {eps:.5f} (no unit)")
print(f"|Z1|: {z1_size*1e3:.3f} milliohm")
print(f"R1, X1: {z1_size*500:.3f}, "
      f"{z1_size*1e3*np.sin(pi/3):.3f} milliohm")
for n in (1, 2, 3):
    print(f"n={n} resonant field: {b_one/n:.4f} T")
    print(f"n={n} |Z/Z1| equal, bulk, finite radius: "
          f"{abs(equal_ratio(n, wt)):.4f}, {abs(bulk_ratio(n, wt)):.4f}, "
          f"{abs(finite_ratio(n, wt, eps)):.4f}")
    xz = minimum(lambda x: abs(equal_ratio(x, wt)), n)
    xx = minimum(lambda x: reactance(equal_ratio(x, wt)), n)
    xr = minimum(lambda x: resistance(equal_ratio(x, wt)), n)
    print(f"n={n} equal, x at min |Z|, X, R: {xz:.4f}, {xx:.4f}, {xr:.4f}")
    print(f"n={n} laws for these x: {n-n/wt**2:.4f}, {n-n/wt:.4f}, "
          f"{n+np.sqrt(n/(2*pi*wt)):.4f}")
    print(f"n={n} equal, field at min R: {b_one/xr:.4f} T")
    xx = minimum(lambda x: reactance(bulk_ratio(x, wt)), n)
    xr = minimum(lambda x: resistance(bulk_ratio(x, wt)), n)
    print(f"n={n} bulk, x at min X, R: {xx:.4f}, {xr:.4f}")
for n in (1, 2):
    xx = minimum(lambda x: reactance(finite_ratio(x, wt, eps)), n, 91)
    xr = minimum(lambda x: resistance(finite_ratio(x, wt, eps)), n, 91)
    print(f"n={n} finite radius, x at min X, R: {xx:.3f}, {xr:.3f}")
print(f"|Z/Z1| equal at x=1.5: {abs(equal_ratio(1.5, wt)):.4f}")
for spread in (0.05, 0.20):
    print(f"n=1 |Z/Z1| equal, masses spread +/-{100*spread:.0f}%: "
          f"{spread_ratio(1, spread):.4f}")
print(f"phase change in one passage, largest orbit (no current), n=1: {2*np.sqrt(2*eps):.3f} rad")
thermal = sc.k*temperature/sc.e
arg = 2*pi**2*thermal/photon_eV
print(f"thermal energy: {thermal:.6f} eV")
print(f"thermal factor of Landau oscillations, n=1: "
      f"{arg/np.sinh(arg):.1e} (no unit)")
print(f"gap scale for magnetic breakdown, n=1: "
      f"{np.sqrt(photon_eV*fermi_eV):.4f} eV")
warm_tau = 1e-14
print(f"room-temperature tau, rough input: {warm_tau*1e15:.0f} fs")
print(f"room-temperature omega tau: {omega*warm_tau:.5f} (no unit)")
print(f"room-temperature free path: {speed*warm_tau*1e9:.1f} nm")
print("OK")
```

It prints:

```
Fermi energy, rough input: 12.0 eV
photon energy, input: 0.000100 eV
hbar/tau, input: 0.000005 eV
mass, input: 1 electron mass
temperature, input: 4.0 K
omega tau: 20.00 (no unit)
free path: 270466 nm
skin depth delta: 95.04 nm = 950.4 angstrom
orbit radius at n=1: 13523 nm
delta/radius at n=1: 0.00703 (no unit)
|Z1|: 13.968 milliohm
R1, X1: 6.984, 12.097 milliohm
n=1 resonant field: 0.8638 T
n=1 |Z/Z1| equal, bulk, finite radius: 0.6460, 0.5381, 0.5383
n=1 equal, x at min |Z|, X, R: 0.9979, 0.9646, 1.0802
n=1 laws for these x: 0.9975, 0.9500, 1.0892
n=1 equal, field at min R: 0.7997 T
n=1 bulk, x at min X, R: 0.9505, 1.1726
n=2 resonant field: 0.4319 T
n=2 |Z/Z1| equal, bulk, finite radius: 0.7756, 0.6726, 0.6731
n=2 equal, x at min |Z|, X, R: 1.9963, 1.9462, 2.1064
n=2 laws for these x: 1.9950, 1.9000, 2.1262
n=2 equal, field at min R: 0.4101 T
n=2 bulk, x at min X, R: 1.9211, 2.1785
n=3 resonant field: 0.2879 T
n=3 |Z/Z1| equal, bulk, finite radius: 0.8482, 0.7601, 0.7611
n=3 equal, x at min |Z|, X, R: 2.9952, 2.9347, 3.1223
n=3 laws for these x: 2.9925, 2.8500, 3.1545
n=3 equal, field at min R: 0.2767 T
n=3 bulk, x at min X, R: 2.9080, 3.1777
n=1 finite radius, x at min X, R: 0.950, 1.176
n=2 finite radius, x at min X, R: 1.921, 2.182
|Z/Z1| equal at x=1.5: 1.1755
n=1 |Z/Z1| equal, masses spread +/-5%: 0.6914
n=1 |Z/Z1| equal, masses spread +/-20%: 0.8584
phase change in one passage, largest orbit (no current), n=1: 0.237 rad
thermal energy: 0.000345 eV
thermal factor of Landau oscillations, n=1: 3.8e-28 (no unit)
gap scale for magnetic breakdown, n=1: 0.0346 eV
room-temperature tau, rough input: 10 fs
room-temperature omega tau: 0.00152 (no unit)
room-temperature free path: 20.5 nm
OK
```
